# Margin comments on the leakage of a field-stop IGBT

The line under comment gives the off-state current density of the device:

$$J_L=\frac{M\,q\,n_i\,w(V)/\tau_{sc}}{1-\gamma M\,\mathrm{sech}\!\left(\dfrac{W-w}{L_p}\right)}\tag{1}$$

Here $q$ is the elementary charge, $n_i$ the intrinsic density, $w$ the depletion width, $\tau_{sc}$ the generation lifetime, $M$ the multiplication factor, $W$ the total n-type thickness and $L_p$ the hole diffusion length in the undepleted n region. The comments derive each factor for forward blocking, and with them a term that (1) drops.

## At the symbols: layers, signs and premises

The backside p layer is the collector terminal of the IGBT and the *emitter* of the internal PNP transistor. The p-body on the MOS side is the PNP's collector. In forward blocking the backside is positive, so current flows from the backside to the p-body. This direction is $+x$, and current densities along it count as positive.

The origin $x=0$ is the buffer-side edge of the backside junction's depletion layer. The field-stop buffer, with donor density $N_B$, fills $0<x<W_B$. The drift layer, with donor density $N_D$, fills $W_B<x<W$, where $W=W_B+W_D$. The p-body follows.

The premises are:

1. The state is steady and one-dimensional, and the MOS channel is off.
2. Junctions are abrupt and donors fully ionised. The p-body takes up none of the depletion width, and mobile charge is left out of the space charge.
3. The undepleted buffer has $N_B\gg n_i$ and low injection. Holes move there by diffusion and recombine at the rate $\Delta p/\tau_p$, where $\Delta p$ is their excess over equilibrium.
4. The backside p layer has acceptor density $N_A$ and neutral thickness $d_A$. It is in low injection, has no bulk recombination, and has a contact that holds the electron excess at zero. Recombination in its junction's depletion layer is left out.
5. In the blocking depletion layer, electrons and holes have the same ionisation coefficient $a(x)$. No electron current enters from the p-body.
6. Carriers are non-degenerate, and $n_i$ is the same in all layers.

## At $w(V)$: where the depletion layer stops

Let $V$ be the potential drop across the blocking depletion layer. Let the layer enter the buffer by $x_B$, so that its edge lies at $x=d$ with $d=W_B-x_B$. The field vanishes at this edge. With permittivity $\varepsilon$, Gauss's law gives

$$E(x)=\frac{q}{\varepsilon}\begin{cases}N_B(x-d), & d<x<W_B\\ N_Bx_B+N_D(x-W_B), & W_B<x<W\end{cases}$$

Integration over both parts yields

$$V=\frac{q}{\varepsilon}\left[\frac{N_Bx_B^2}{2}+N_Bx_BW_D+\frac{N_DW_D^2}{2}\right].$$

This is a quadratic equation for $x_B$, and its positive root is

$$x_B=\sqrt{W_D^2+\frac{2\varepsilon V/q-N_DW_D^2}{N_B}}-W_D .\tag{2}$$

The root is positive when $V$ exceeds the punch-through value $V_{pt}=qN_DW_D^2/(2\varepsilon)$. Then

$$w=W_D+x_B,\qquad W-w=W_B-x_B=d .$$

The neutral base of the PNP is therefore the remaining part of the buffer. The diffusion length $L_p$ in (1) belongs to the buffer, and the drift layer contributes to $w$. The derivation requires $V>V_{pt}$ and $x_B<W_B$.

## At $q n_i w/\tau_{sc}$: why one power of $n_i$

The Shockley–Read–Hall net recombination rate for one trap level is

$$U=\frac{pn-n_i^2}{\tau_{p0}(n+n_1)+\tau_{n0}(p+p_1)},\qquad n_1=n_ie^{\eta},\quad p_1=n_ie^{-\eta},$$

where $\tau_{p0}$ and $\tau_{n0}$ are the capture lifetimes. The trap lies $\eta k_BT$ above the intrinsic level. Setting $n=p=0$ in the depletion layer gives a generation rate

$$G=-U=\frac{n_i}{\tau_{sc}},\qquad \tau_{sc}=\tau_{p0}e^{\eta}+\tau_{n0}e^{-\eta}.$$

One factor $n_i$ cancels between numerator and denominator. With $\tau_{sc}$ uniform over the depletion layer, the primary generation current density is

$$J_{sc}=qGw=\frac{q n_i w}{\tau_{sc}} .$$

The lifetime $\tau_{sc}$ contains the trap position through $\eta$, so it is a different parameter from the buffer lifetime $\tau_p$.

## At $M$: why one factor multiplies two currents

Holes enter the depletion layer at $x=d$, while generated pairs start at every position inside it. A common factor $M$ for both needs a proof.

The total current density $J=J_p+J_n$ does not depend on $x$. With equal ionisation coefficients, hole continuity reads

$$\frac{dJ_p}{dx}=a(x)\,(J_p+J_n)+qG=a(x)\,J+qG .$$

At the p-body edge, $x=W$, no electron current enters, so $J_p(W)=J$. Integration from $d$ to $W$ gives

$$J-J_p(d)=J\,\Theta+J_{sc},\qquad \Theta=\int_d^W a(x)\,dx ,$$

and hence

$$J=M\,[J_p(d)+J_{sc}],\qquad M=\frac{1}{1-\Theta},\qquad \Theta<1 .\tag{3}$$

The equality of the two coefficients is what lets $J$ leave the integral.

## At sech: the two ends of the neutral base

The hole density in the buffer at equilibrium is $p_0=n_i^2/N_B$. Let the backside junction have forward bias $V_E$, and write $u=e^{qV_E/k_BT}-1$. The junction law sets $\Delta p(0)=p_0u$. At $x=d$ the field sweeps holes away, so $p(d)=0$ and $\Delta p(d)=-p_0$.

With hole diffusivity $D_p$ and $L_p=\sqrt{D_p\tau_p}$, the diffusion equation is $L_p^2\,\Delta p''=\Delta p$. Its solution with these end values is

$$\Delta p(x)=p_0\,\frac{u\sinh[(d-x)/L_p]-\sinh(x/L_p)}{\sinh(d/L_p)} .$$

Put $\delta=d/L_p$ and $J_0=qD_pp_0/L_p$. The current density $J_p=-qD_p\,d\Delta p/dx$ at the two ends is

$$J_p(0)=J_0\,(u\coth\delta+\mathrm{csch}\,\delta),\qquad J_p(d)=J_0\,(u\,\mathrm{csch}\,\delta+\coth\delta).\tag{4}$$

The terms proportional to $u$ have the ratio $\mathrm{csch}\,\delta/\coth\delta=\mathrm{sech}\,\delta$. This is the transport factor in (1). The terms without $u$ come from the condition $p(d)=0$, and they are kept for now.

## At $\gamma$: a property of the emitter and the base together

The bias $V_E$ also injects electrons from the buffer into the backside p layer. Their excess is $(n_i^2/N_A)u$ at the junction. Without bulk recombination it falls linearly to zero at the contact, so with electron diffusivity $D_n$

$$J_n(0)=K_eu,\qquad K_e=\frac{qD_nn_i^2}{N_Ad_A}.$$

The electrons move towards $-x$, which makes this current positive. With $K_h=J_0\coth\delta$, the injection efficiency is the hole share of the current that grows with $u$:

$$\gamma=\frac{K_h}{K_h+K_e}=\left[1+\frac{D_nN_BL_p\tanh\delta}{D_pN_Ad_A}\right]^{-1}.\tag{5}$$

The factor $n_i^2$ has cancelled. The buffer enters through $N_B$, $D_p$, $L_p$ and $\delta$. When the depletion layer moves further into the buffer, $\delta$ falls, and both $\gamma$ and $\mathrm{sech}\,\delta$ rise.

## At the denominator: closing the loop

The n region has no terminal, and with the channel off no current leaves it sideways. The same $J$ therefore crosses both junctions. At the backside junction,

$$J=J_p(0)+J_n(0)=(K_h+K_e)\,u+J_0\,\mathrm{csch}\,\delta .$$

Solving for $u$ gives

$$u=\frac{J-J_0\,\mathrm{csch}\,\delta}{K_h+K_e}.$$

Because $J_0\,\mathrm{csch}\,\delta=K_h\,\mathrm{sech}\,\delta$, the common-base gain is

$$\alpha=\frac{J_0\,\mathrm{csch}\,\delta}{K_h+K_e}=\gamma\,\mathrm{sech}\,\delta .$$

Inserting $u$ into the second relation of (4) yields

$$J_p(d)=\alpha J+J_{qn},\qquad J_{qn}=J_0\,(\coth\delta-\alpha\,\mathrm{csch}\,\delta).\tag{6}$$

Equation (3) then becomes $J=M(\alpha J+J_{qn}+J_{sc})$. Collecting the terms in $J$ gives

$$J=\frac{M\,(J_{sc}+J_{qn})}{1-\gamma M\,\mathrm{sech}\,\delta}.\tag{7}$$

Dropping $J_{qn}$ against $J_{sc}$ turns (7) into (1).

## At the dropped term: the condition $J_{qn}\ll J_{sc}$

For $\gamma=1$ the bracket in (6) reduces to $\coth\delta-\mathrm{sech}\,\delta\,\mathrm{csch}\,\delta=\tanh\delta$. Then $J_{qn}=(qp_0L_p/\tau_p)\tanh\delta$.

For any $\gamma$, $J_{qn}$ is proportional to $n_i^2$, while $J_{sc}$ is proportional to $n_i$. At fixed widths, dopings, diffusivities and lifetimes the ratio $J_{qn}/J_{sc}$ therefore grows in proportion to $n_i$. A high temperature calls for a check of this ratio before (1) is used.

## At "base drive": what the electrons do

The electron current arriving in the neutral base is, from (3),

$$J_n(d)=J-J_p(d)=M J_{sc}+(M-1)\,J_p(d).$$

For $M=1$ it equals $J_{sc}$. The generated electrons are then the base current of the PNP. They leave the base by recombination with holes and by injection into the backside p layer:

$$J_n(d)=\frac{q}{\tau_p}\int_0^d\Delta p\,dx+K_eu .$$

With $M=1$ and $J_{qn}$ dropped, $J/J_{sc}=1/(1-\alpha)=1+\beta$, where $\beta=\alpha/(1-\alpha)$ is the common-emitter gain.

For $M>1$ the steady solution (7) needs $\alpha M<1$. As $\alpha M$ approaches 1 from below at finite drive, $J$ diverges. Since $\alpha<1$ for $d>0$, this happens at the value $M=1/\alpha$, with $\Theta=1-\alpha<1$.

## At the reversed polarity: when $\gamma$ is the whole difference

In reverse blocking the backside junction blocks and the p-body acts as the emitter. Suppose that the n region is one uniform layer with donor density much greater than $n_i$, that both p layers take up none of the depletion width, and that the other premises hold with the p layers exchanged. Equal $|V|$ then gives mirrored fields, so $w$, $\Theta$, $M$ and $\delta$ agree. The two emitters differ in $K_e$, hence in $\gamma$, and (1) gives

$$\frac{J_{\text{forward}}}{J_{\text{reverse}}}=\frac{1-\gamma_{\text{body}}M\,\mathrm{sech}\,\delta}{1-\gamma_{\text{back}}M\,\mathrm{sech}\,\delta}.$$

The polarity with the larger $\gamma$ has the larger leakage.

With a field-stop buffer the mirror symmetry is lost. Under reverse polarity the depletion layer starts in the buffer, so (2) no longer applies. The quantities $w$, $M$ and the neutral width then need their own evaluation, in addition to $\gamma$.

## At the numbers: forward leakage of a model device

A silicon field-stop device blocks $V=$ 900 V at 450 K. The static dielectric constant is 11.7 (Ioffe Institute, compiled value for 300 K) and is assumed to hold at the operating temperature. All entries of the following table are assumed parameters of the model.

| Assumed parameter | Value |
|---|---|
| Drift layer, $W_D$ | 110 µm |
| Drift layer, $N_D$ | 6 × 10¹³ cm⁻³ |
| Buffer, $W_B$ | 10 µm |
| Buffer, $N_B$ | 10¹⁶ cm⁻³ |
| Backside p layer, $d_A$ | 0.5 µm |
| Backside p layer, $N_A$ | 3 × 10¹⁷ cm⁻³ |
| Intrinsic density $n_i$ | 5 × 10¹³ cm⁻³ |
| Hole mobility $\mu_p$ in the buffer | 200 cm²/(V s) |
| Electron mobility $\mu_n$ in the p layer | 350 cm²/(V s) |
| Hole lifetime $\tau_p$ in the buffer | 1 µs |
| Generation lifetime $\tau_{sc}$ | 10 µs |
| Ionisation integral $\Theta$ | 0.05 |

**Widths.** The punch-through value is $V_{pt}=$ 561 V, below the applied drop. Equation (2) gives $x_B=$ 0.199 µm, so $w=$ 110 µm and $d=$ 9.80 µm.

**Gain.** The Einstein relation $D=\mu k_BT/q$ gives $D_p=$ 7.76 cm²/s and $D_n=$ 13.6 cm²/s. The hole diffusion length is $L_p=$ 27.8 µm. It follows that $\mathrm{sech}\,\delta=$ 0.941, $\gamma=$ 0.477 from (5), and $M=$ 1.05. The product in the denominator is $\gamma M\,\mathrm{sech}\,\delta=$ 0.472.

**Checks.** The dropped term is $J_{qn}=$ 0.191 mA/cm², or 2.2 percent of $J_{sc}$. The hole density at the emitter end of the buffer is 6.63 × 10¹² cm⁻³, less than a hundredth of $N_B$, as low injection requires.

**Leakage.** The primary generation current density is $J_{sc}=$ 8.83 mA/cm². Equation (1) amplifies it by a factor of 1.99 to

$J_L=$ 17.6 mA/cm².

Equation (7), which keeps $J_{qn}$, gives 18.0 mA/cm² for the same model device.